# Freidlin–Wentzell action, time-reversed steepest descent, and nongradient drift: verification in Python

```python
"""
Result under test: for dX = b dt + sqrt(2 theta) dW, the action
S = (1/2) integral |dphi/dt - b|^2 dt from a minimum a to a saddle s has
infimum 2[V(s)-V(a)] when b = -grad V, reached by time-reversed descent.
For b = -grad V + c J grad V (J = quarter turn) the infimum is unchanged,
but reversed relaxation costs 2(1+c^2)[V(s)-V(a)] and is not optimal.
A nongradient drift can keep one reversed path optimal (Maier-Stein).
All quantities are in reduced units (r.u.), with unit mobility.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Legendre
from scipy.integrate import simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize

minimum = np.array([-1.0, 0.0])
saddle = np.array([0.0, 1.0])


def potential(q):
    x, y = q
    return (x**2 - 1)**2 + 2*(y + x**2 - 1)**2


def gradient(q):
    x, y = q
    u = y + x**2 - 1
    return np.array([4*x*(x**2 - 1) + 8*x*u, 4*u])


def turned_drift(c):
    def drift(q):
        g = gradient(q)
        return np.array([-g[0] - c*g[1], -g[1] + c*g[0]])
    return drift


def jacobian(drift, q, h=1e-5):
    """Element [i, j] is the derivative of drift component i along j."""
    columns = []
    for j in range(2):
        shift = np.zeros_like(q)
        shift[j] = h
        columns.append((drift(q + shift) - drift(q - shift))/(2*h))
    return np.stack(columns, axis=1)


def relaxation_path(drift):
    """Integrate from just beside the saddle to the left minimum."""
    values, vectors = np.linalg.eig(jacobian(drift, saddle))
    direction = np.real(vectors[:, np.argmax(np.real(values))])
    direction *= -np.sign(direction[0])
    times = np.linspace(0, 12, 6001)
    result = solve_ivp(lambda t, q: drift(q), (0, 12),
                       saddle + 1e-4*direction, method="DOP853",
                       t_eval=times, rtol=1e-10, atol=1e-12)
    assert result.success
    assert np.linalg.norm(result.y[:, -1] - minimum) < 1e-3
    return times, result.y


def action(times, path, drift):
    velocity = CubicSpline(times, path, axis=1)(times, 1)
    return simpson(0.5*np.sum((velocity - drift(path))**2, axis=0), x=times)


def height_at_half(path):
    i = np.argmax(path[0] < -0.5)
    f = (-0.5 - path[0, i-1])/(path[0, i] - path[0, i-1])
    return path[1, i-1] + f*(path[1, i] - path[1, i-1])


def largest_gap(path, reference):
    """Largest distance from a point of path to the reference curve."""
    d2 = np.sum((path[:, :, None] - reference[:, None, :])**2, axis=0)
    return np.sqrt(d2.min(axis=1).max())


# Polynomial paths with fixed ends, for the time-free geometric action.
nodes, weights = np.polynomial.legendre.leggauss(300)
s = (nodes + 1)/2
weights = weights/2
bubble = Legendre([1/6, 0, -1/6])
shapes = [bubble*Legendre.basis(k) for k in range(10)]
basis = np.array([f(nodes) for f in shapes])
slopes = np.array([2*f.deriv()(nodes) for f in shapes])


def geometric_action(coefficients, drift, start, end):
    c = coefficients.reshape(2, -1)
    path = start[:, None] + (end - start)[:, None]*s + c @ basis
    tangent = (end - start)[:, None] + c @ slopes
    b = drift(path)
    density = (np.sqrt(np.sum(tangent**2, axis=0)*np.sum(b**2, axis=0))
               - np.sum(tangent*b, axis=0))
    return np.sum(weights*density)


def optimize_path(drift, start, end, bend=0.0):
    first = np.zeros((2, len(shapes)))
    first[1, 0] = 4*bend
    result = minimize(geometric_action, first.ravel(),
                      args=(drift, start, end), method="BFGS",
                      options={"gtol": 1e-6, "maxiter": 1000})
    c = result.x.reshape(2, -1)
    path = start[:, None] + (end - start)[:, None]*s + c @ basis
    return result.fun, path


# Stationary points and barrier.
barrier = potential(saddle) - potential(minimum)
assert np.allclose(gradient(minimum), 0) and np.allclose(gradient(saddle), 0)
hess_min = np.linalg.eigvalsh(jacobian(gradient, minimum))
hess_sad = np.linalg.eigvalsh(jacobian(gradient, saddle))
assert hess_min[0] > 0 and hess_sad[0] < 0 < hess_sad[1]
probe = np.array([-0.6, 0.3])
numeric_gradient = np.array([
    (potential(probe + e) - potential(probe - e))/2e-5
    for e in 1e-5*np.eye(2)])
assert np.allclose(numeric_gradient, gradient(probe), atol=1e-7)
print("Reduced units (r.u.) throughout")
print(f"barrier V(s)-V(a) = {barrier:.6f} r.u.")
print(f"Hessian eigenvalues at a = {hess_min[0]:.4f}, {hess_min[1]:.4f} r.u.")
print(f"Hessian eigenvalues at s = {hess_sad[0]:.4f}, {hess_sad[1]:.4f} r.u.")

# Integrated paths, with and without the transverse drift.
reversed_costs = {}
for c in (0.0, 1.0):
    drift = turned_drift(c)
    times, down = relaxation_path(drift)
    _, mirror_down = relaxation_path(turned_drift(-c))
    reversed_path = down[:, ::-1]
    optimal_path = mirror_down[:, ::-1]
    cost_down = action(times, down, drift)
    cost_reversed = action(times, reversed_path, drift)
    cost_optimal = action(times, optimal_path, drift)
    assert abs(cost_down) < 1e-5
    assert abs(cost_reversed - 2*(1 + c**2)*barrier) < 1e-3
    assert abs(cost_optimal - 2*barrier) < 1e-3
    reversed_costs[c] = cost_reversed

    # A separate minimization that knows nothing about these trajectories.
    found, found_path = optimize_path(drift, minimum, saddle)
    gap = largest_gap(found_path, optimal_path[:, ::5])
    straight = geometric_action(np.zeros(20), drift, minimum, saddle)
    assert -1e-4 < found - 2*barrier < 0.01
    assert gap < 0.03
    assert straight > found
    separation = largest_gap(reversed_path[:, ::10], optimal_path[:, ::5])
    if c:
        assert separation > 0.05

    # First variation of the reversed path against the curl expression.
    centre = np.argmin(np.abs(reversed_path[0] + 0.5))
    b = drift(reversed_path)
    normal = np.array([-b[1, centre], b[0, centre]])
    normal /= np.linalg.norm(normal)
    eta = normal[:, None]*np.exp(-((times - times[centre])/0.1)**2)
    h = 1e-4
    variation = (action(times, reversed_path + h*eta, drift)
                 - action(times, reversed_path - h*eta, drift))/(2*h)
    B = jacobian(drift, reversed_path)
    W = B - np.swapaxes(B, 0, 1)
    predicted = -2*simpson(np.einsum("in,ijn,jn->n", eta, W, b), x=times)
    assert abs(variation - predicted) < 1e-3*(1 + abs(predicted))
    if c:
        assert abs(variation) > 0.1
    else:
        assert abs(variation) < 1e-3

    print(f"--- transverse strength c = {c:.1f} (dimensionless)")
    print(f"action, relaxation s to a = {abs(cost_down):.1e} r.u.")
    print(f"action, reversed relaxation = {cost_reversed:.5f} r.u.")
    print(f"action, predicted optimal path = {cost_optimal:.5f} r.u.")
    print(f"action, straight path = {straight:.5f} r.u.")
    print(f"action, numerical minimum = {found:.5f} r.u.")
    print(f"gap, numerical to predicted path = {gap:.4f} r.u.")
    print(f"gap, reversed to optimal path = {separation:.4f} r.u.")
    print(f"y at x=-0.5, reversed path = {height_at_half(down):.4f} r.u.")
    print(f"y at x=-0.5, optimal path = {height_at_half(mirror_down):.4f} r.u.")
    print(f"first variation, differences = {variation:.5f} r.u.")
    print(f"first variation, curl formula = {predicted:.5f} r.u.")

theta = 0.1
relative_weight = np.exp(-(reversed_costs[1.0] - 2*barrier)/(2*theta))
print(f"noise level theta = {theta:.2f} r.u.")
print(f"c=1 reversed/optimal exponential weight = {relative_weight:.2e}")

# Finite-time climb in V = k x^2/2, by a discrete least-squares problem.
k, target, intervals = 1.0, 1.0, 400
print("--- harmonic climb: k = 1 r.u., endpoint x1 = 1 r.u.")
for duration in (1.0, 2.0, 4.0):
    dt = duration/intervals
    matrix = np.zeros((intervals, intervals + 1))
    rows = np.arange(intervals)
    matrix[rows, rows] = -1/dt + k/2
    matrix[rows, rows + 1] = 1/dt + k/2
    fixed = matrix[:, -1]*target
    inner = np.linalg.lstsq(matrix[:, 1:-1], -fixed, rcond=None)[0]
    cost = 0.5*dt*np.sum((matrix[:, 1:-1] @ inner + fixed)**2)
    formula = k*target**2/(1 - np.exp(-2*k*duration))
    assert abs(cost - formula) < 2e-4
    assert cost > k*target**2
    print(f"T={duration:.0f} r.u.: minimum {cost:.5f}, formula {formula:.5f} r.u.")

# Tensor identity for an arbitrary smooth drift in three dimensions.
X = sp.symbols("x y z")
field = sp.Matrix([sp.Function(name)(*X) for name in ("f", "g", "h")])
Bs = field.jacobian(X)
Ws = Bs - Bs.T
Wb = Ws*field
transport = Ws*Bs + Bs.T*Ws
for j in range(3):
    transport += field[j]*Ws.diff(X[j])
for i in range(3):
    for j in range(3):
        curl_part = sp.diff(Wb[i], X[j]) - sp.diff(Wb[j], X[i])
        assert sp.expand(transport[i, j] - curl_part) == 0


# Maier-Stein drift: curl 2(beta-1)xy vanishes on y = 0, not in the whole plane.
def maier_stein(beta):
    def drift(q):
        x, y = q
        return np.array([x - x**3 - beta*x*y**2, -(1 + x**2)*y])
    return drift


origin = np.zeros(2)
print("--- Maier-Stein drift, from (-1,0) to (0,0)")
for beta in (2.0, 10.0):
    drift = maier_stein(beta)
    on_axis = jacobian(drift, np.array([-0.5, 0.0]))
    off_axis = jacobian(drift, np.array([-0.5, 0.3]))
    assert abs(on_axis[0, 1] - on_axis[1, 0]) < 1e-8
    off_curl = off_axis[1, 0] - off_axis[0, 1]
    assert abs(off_curl) > 0.1
    axis_cost = geometric_action(np.zeros(20), drift, minimum, origin)
    best, best_path = optimize_path(drift, minimum, origin, bend=0.3)
    assert abs(axis_cost - 0.5) < 1e-8
    if beta == 2.0:
        assert -1e-4 < best - axis_cost < 0.005
    else:
        assert best < 0.45
    print(f"beta={beta:.0f}: curl at (-0.5,0.3) = {off_curl:.4f} r.u.")
    print(f"beta={beta:.0f}: reversed axis action = {axis_cost:.5f} r.u.")
    print(f"beta={beta:.0f}: numerical minimum = {best:.5f} r.u.")
    print(f"beta={beta:.0f}: largest |y| on it = "
          f"{np.max(np.abs(best_path[1])):.4f} r.u.")

# Lower-bound function that proves optimality of the axis for beta = 2.
x, y = X[:2]
U = -x**2 + x**4/2 + y**2*(1 + x**2)/2
b_symbolic = (x - x**3 - 2*x*y**2, -(1 + x**2)*y)
hamiltonian = sum(b_symbolic[i]*sp.diff(U, X[i])
                  + sp.diff(U, X[i])**2/2 for i in range(2))
evaluate = sp.lambdify((x, y), hamiltonian, "numpy")
gx, gy = np.meshgrid(np.linspace(-3, 3, 601), np.linspace(-3, 3, 601))
largest = np.max(evaluate(gx, gy))
assert largest < 1e-10
bound = float(U.subs({x: 0, y: 0}) - U.subs({x: -1, y: 0}))
assert abs(bound - 0.5) < 1e-12
u = np.linspace(0, 10, 300001)
ratio = np.max(u*(1 - u)/(1 + u)**2)
assert abs(ratio - 1/8) < 1e-8
print(f"beta=2: lower bound U(s)-U(a) = {bound:.5f} r.u.")
print(f"maximum of u(1-u)/(1+u)^2 = {ratio:.6f}")

print("done: every assertion held")
```

Printed output:

```
Reduced units (r.u.) throughout
barrier V(s)-V(a) = 1.000000 r.u.
Hessian eigenvalues at a = 1.1938, 26.8062 r.u.
Hessian eigenvalues at s = -4.0000, 4.0000 r.u.
--- transverse strength c = 0.0 (dimensionless)
action, relaxation s to a = 4.6e-15 r.u.
action, reversed relaxation = 2.00000 r.u.
action, predicted optimal path = 2.00000 r.u.
action, straight path = 3.55081 r.u.
action, numerical minimum = 2.00000 r.u.
gap, numerical to predicted path = 0.0052 r.u.
gap, reversed to optimal path = 0.0000 r.u.
y at x=-0.5, reversed path = 0.8895 r.u.
y at x=-0.5, optimal path = 0.8895 r.u.
first variation, differences = -0.00000 r.u.
first variation, curl formula = -0.00000 r.u.
--- transverse strength c = 1.0 (dimensionless)
action, relaxation s to a = 1.1e-15 r.u.
action, reversed relaxation = 4.00000 r.u.
action, predicted optimal path = 2.00000 r.u.
action, straight path = 2.27406 r.u.
action, numerical minimum = 2.00000 r.u.
gap, numerical to predicted path = 0.0120 r.u.
gap, reversed to optimal path = 0.2738 r.u.
y at x=-0.5, reversed path = 1.0329 r.u.
y at x=-0.5, optimal path = 0.6987 r.u.
first variation, differences = -5.44723 r.u.
first variation, curl formula = -5.44723 r.u.
noise level theta = 0.10 r.u.
c=1 reversed/optimal exponential weight = 4.54e-05
--- harmonic climb: k = 1 r.u., endpoint x1 = 1 r.u.
T=1 r.u.: minimum 1.15652, formula 1.15652 r.u.
T=2 r.u.: minimum 1.01866, formula 1.01866 r.u.
T=4 r.u.: minimum 1.00034, formula 1.00034 r.u.
--- Maier-Stein drift, from (-1,0) to (0,0)
beta=2: curl at (-0.5,0.3) = -0.3000 r.u.
beta=2: reversed axis action = 0.50000 r.u.
beta=2: numerical minimum = 0.50000 r.u.
beta=2: largest |y| on it = 0.0000 r.u.
beta=10: curl at (-0.5,0.3) = -2.7000 r.u.
beta=10: reversed axis action = 0.50000 r.u.
beta=10: numerical minimum = 0.34004 r.u.
beta=10: largest |y| on it = 0.3130 r.u.
beta=2: lower bound U(s)-U(a) = 0.50000 r.u.
maximum of u(1-u)/(1+u)^2 = 0.125000
done: every assertion held
```
